# The forward barrier of a tilted cosine potential

## Problem

An ion in a solid oxide moves along a line through a row of equivalent sites. Its potential energy is modelled by a cosine, and a constant force $F\ge 0$ tilts it:

$$U(x)=-\frac{V_0}{2}\cos\frac{2\pi x}{a}-Fx .$$

Here $a$ is the distance between neighbouring sites, and $V_0$ is the full height from trough to crest when $F=0$. The amplitude of the cosine is therefore $V_0/2$.

**(a)** Find the critical force $F_c$ above which $U$ has no minimum. With $f=F/F_c$, locate the minima and maxima for $0\le f<1$.

**(b)** Find in closed form the forward barrier $\Delta U$, the energy needed to go from a minimum to the next maximum in the direction of the force.

**(c)** Find how $\Delta U$ vanishes as $f\to1$, including the first correction. How far from $f=1$ is the leading law useful, and does its exponent depend on the cosine shape?

**(d)** Find the barrier for weak force to second order in $F$, and the barrier for a backward jump.

**(e)** A singly charged metal ion of mass 60 u drifts through SiO$_2$ at 400 K in a field of 8 MV/cm. Take $V_0=1$ eV and $a=0.5$ nm. Find the barrier and the hop rate, the errors made by the limiting laws of (c) and (d), and the main effects that the model omits.

## Solution

### (a) Critical force and stationary points

Measure position by the angle $\theta=2\pi x/a$. The slope of the untilted potential is

$$\frac{d}{dx}\left(-\frac{V_0}{2}\cos\frac{2\pi x}{a}\right)=\frac{\pi V_0}{a}\sin\theta .$$

A stationary point of $U$ requires this slope to equal $F$. The largest available slope is $\pi V_0/a$, so

$$F_c=\frac{\pi V_0}{a},\qquad \sin\theta=f .$$

For $f>1$ there is no solution: $U$ falls everywhere and no barrier exists.

The force term becomes

$$Fx=f\,\frac{\pi V_0}{a}\,\frac{a\theta}{2\pi}=\frac{V_0}{2}f\theta ,$$

and therefore

$$U=-\frac{V_0}{2}\left(\cos\theta+f\theta\right),\qquad \frac{d^2U}{d\theta^2}=\frac{V_0}{2}\cos\theta .$$

A stationary point is a minimum where $\cos\theta>0$ and a maximum where $\cos\theta<0$. Within one period these are

$$\theta_1=\arcsin f\ \text{(minimum)},\qquad \theta_2=\pi-\arcsin f\ \text{(maximum)} .$$

All other stationary points are copies of these, shifted by multiples of $2\pi$. Inverse functions take their principal values, in radians. Since $\arcsin f=\pi/2-\arccos f$, the separation is

$$\theta_2-\theta_1=\pi-2\arcsin f=2\arccos f,\qquad x_2-x_1=\frac{a}{\pi}\arccos f .$$

It is $a/2$ without force and shrinks to zero at the critical force, where minimum and maximum merge.

### (b) The forward barrier

At the two points $\cos\theta_1=\sqrt{1-f^2}$ and $\cos\theta_2=-\sqrt{1-f^2}$. Subtracting the energies gives

$$\begin{aligned}
\Delta U&=U(\theta_2)-U(\theta_1)\\
&=-\frac{V_0}{2}\left[\cos\theta_2-\cos\theta_1+f(\theta_2-\theta_1)\right]\\
&=-\frac{V_0}{2}\left[-2\sqrt{1-f^2}+2f\arccos f\right].
\end{aligned}$$

Hence

$$\boxed{\Delta U=V_0\left[\sqrt{1-f^2}-f\arccos f\right],\qquad 0\le f\le1 .}$$

At $f=0$ this is $V_0$, and at $f=1$ it is zero. The first term comes from the cosine, and the second is the work $F(x_2-x_1)$ that the force does on the way up.

The slope of the barrier gives a second view of the result. When $F$ changes, the stationary points move, but $\partial U/\partial x=0$ there, so their motion does not change the energies at first order. What remains is the explicit term $-Fx$:

$$\frac{d\Delta U}{dF}=-(x_2-x_1)=-\frac{a}{\pi}\arccos f .$$

Multiplying by $dF/df=\pi V_0/a$ gives $d(\Delta U/V_0)/df=-\arccos f$. Because the barrier vanishes at $f=1$,

$$\frac{\Delta U}{V_0}=\int_f^1\arccos s\;ds .$$

This form makes both limits easy to expand.

### (c) Near the critical force

Let $\varepsilon=1-f$ and substitute $s=1-u$, so that $u$ runs from $0$ to $\varepsilon$. To expand $\phi=\arccos(1-u)$, note that $u=1-\cos\phi=2\sin^2(\phi/2)$. Thus

$$\arccos(1-u)=2\arcsin\sqrt{u/2} .$$

With $\arcsin z=z+z^3/6+\dots$ and $z^2=u/2$,

$$\arccos(1-u)=2z\left(1+\frac{z^2}{6}+\dots\right)=\sqrt{2u}\left(1+\frac{u}{12}+\dots\right).$$

Integrating term by term,

$$\frac{\Delta U}{V_0}=\sqrt2\left[\frac23\varepsilon^{3/2}+\frac1{12}\cdot\frac25\,\varepsilon^{5/2}+\dots\right].$$

The second term divided by the first is $(1/30)/(2/3)\,\varepsilon=\varepsilon/20$, so

$$\boxed{\Delta U=\frac{2\sqrt2}{3}\,V_0\,(1-f)^{3/2}\left[1+\frac{1-f}{20}+O\!\left((1-f)^2\right)\right].}$$

**Range of use.** The derivative of $\arcsin z$ is $(1-z^2)^{-1/2}$, whose power series has positive coefficients. Every term in the square bracket is therefore positive, and the ratio of the full barrier to the leading law rises steadily as $f$ decreases from 1. Its largest value, at $f=0$, is

$$\frac{V_0}{(2\sqrt2/3)V_0}=\frac{3}{2\sqrt2}\approx1.061 .$$

The leading law is thus too low by at most 5.7 % of the full barrier over the whole range. For $V_0=1$ eV:

| $f$ | full (eV) | leading law (eV) | ratio |
|---|---|---|---|
| 0 | 1.0000 | 0.9428 | 1.061 |
| 0.50 | 0.3424 | 0.3333 | 1.027 |
| 0.80 | 0.0852 | 0.0843 | 1.010 |
| 0.95 | 0.01057 | 0.01054 | 1.003 |

A small relative error in a barrier need not be small in a rate, because the rate depends on the absolute error divided by $k_BT$. Part (e) shows this.

**Origin of the exponent.** Let $W(x)$ be any smooth untilted potential with a single steepest point per period, and let $y$ be the distance from that point. The slope $W'$ has its maximum $F_c$ there, so $W''=0$. Suppose also that $W'''=-c$ with $c>0$. Nearby, $W'=F_c-cy^2/2$. With the missing force $\delta=F_c-F$, the tilted potential obeys

$$U'=\delta-\frac{c y^2}{2},\qquad U=\text{const}+\delta y-\frac{c y^3}{6} .$$

The stationary points are $y_\pm=\pm\sqrt{2\delta/c}$. Since $U''=-cy$, the minimum is at $y_-$ and the maximum at $y_+$. The cubic is odd about the steepest point, so the barrier is twice the rise from $y=0$ to $y_+$. Using $cy_+^2=2\delta$,

$$\Delta U\simeq 2y_+\left(\delta-\frac{c y_+^2}{6}\right)=2y_+\left(\delta-\frac{\delta}{3}\right)=\frac43\,\delta\,y_+=\frac{4\sqrt2}{3}\,\frac{\delta^{3/2}}{\sqrt c} .$$

The barrier is a missing force, proportional to $\delta$, times a distance proportional to $\sqrt\delta$. That is why the power is three halves. As long as $c>0$, the shape of the potential enters the prefactor through $c$, but not the exponent.

For the cosine, $\delta=\varepsilon\pi V_0/a$ and $c=(\pi V_0/a)(2\pi/a)^2=4\pi^3V_0/a^3$, so

$$\frac{\delta^{3/2}}{\sqrt c}=\varepsilon^{3/2}\,\frac{(\pi V_0/a)^{3/2}}{2\pi^{3/2}V_0^{1/2}a^{-3/2}}=\frac{V_0}{2}\varepsilon^{3/2},$$

which returns the prefactor $2\sqrt2/3$. A numerical test used the different shape $-(\cos\theta+0.1\cos2\theta)/2$. Its barriers at $\varepsilon=10^{-4}$ and $10^{-5}$ gave an exponent of 1.500004. If $c=0$ at the steepest point, the cubic term is absent and the exponent changes. For a slope with a quartic maximum, such as $W'\propto\sin\theta+\tfrac19\sin3\theta$, the distance scales as $\delta^{1/4}$ and the barrier as $\delta^{5/4}$. For small but nonzero $c$ the power three halves appears only very close to the critical force.

### (d) Weak force and backward jumps

The integral from 0 to 1 of $\arccos s$ is 1, because $\Delta U=V_0$ at $f=0$. Therefore

$$\frac{\Delta U}{V_0}=1-\int_0^f\arccos s\;ds,\qquad \arccos s=\frac{\pi}{2}-s-\dots$$

and

$$\Delta U=V_0\left(1-\frac{\pi f}{2}+\frac{f^2}{2}+\dots\right)=V_0-\frac{Fa}{2}+\frac{F^2a^2}{2\pi^2V_0}+\dots$$

The last form follows from $f=Fa/(\pi V_0)$. The linear term is the work done over the original distance $a/2$ from trough to crest. The quadratic term is positive because the barrier falls by $x_2-x_1$ per unit of added force, as found in (b), and this distance shrinks as the force grows. The linear law puts the barrier too low and the rate too high.

For a backward jump the relevant maximum is one period behind $\theta_2$, at $\theta_0=\theta_2-2\pi$. The cosine is the same at $\theta_0$ and $\theta_2$, while the tilt raises the energy at $\theta_0$ by $(V_0/2)f\cdot2\pi=\pi fV_0=Fa$. Hence

$$\Delta U_{\text{back}}=\Delta U+Fa .$$

If the prefactors are equal, the ratio of backward to forward rates is $e^{-Fa/k_BT}$. They are equal in the estimate used below, since both jumps start from the same well.

### (e) An ion in silicon dioxide

**Barrier.** A field of 8 MV/cm is 0.8 V/nm, so the force on a single charge is $F=0.8$ eV/nm, if the ion feels the applied field. The critical force is

$$F_c=\frac{\pi\,(1\ \text{eV})}{0.5\ \text{nm}}=6.283\ \text{eV/nm},$$

which corresponds to 62.8 MV/cm. Then $f=0.8/6.283=0.1273$ and

$$\Delta U=(1\ \text{eV})\left[\sqrt{1-0.1273^2}-0.1273\arccos0.1273\right]=0.808\ \text{eV},$$

or 0.0297 hartree.

**Hop rate.** In one-dimensional harmonic transition-state theory, every ion that crosses the top counts as a completed hop. The rate is

$$k=\frac{\omega}{2\pi}e^{-\Delta U/k_BT},\qquad \omega=\sqrt{\frac{U''(x_1)}{m}} .$$

The curvature at the minimum is

$$U''(x_1)=\left(\frac{2\pi}{a}\right)^2\frac{V_0}{2}\cos\theta_1=\frac{2\pi^2V_0}{a^2}\sqrt{1-f^2},$$

so the attempt frequency falls with force as $(1-f^2)^{1/4}$. Here that factor is 0.996, and $\omega/2\pi=1.79$ THz. With $k_BT=0.03447$ eV the rate is about 120 hops per second, some 260 times the one-way rate without field. The exponential supplies all of this gain; the lower attempt frequency reduces it by 0.4 %.

**Errors of the limiting laws.** The linear law gives $1-0.8\times0.5/2=0.800$ eV. It is 8.1 meV too low, which agrees with the quadratic term $V_0f^2/2$. The rate is then too high by the factor

$$e^{8.12/34.47}=1.27 .$$

With $V_0$, $a$ and $T$ held fixed, this factor is 1.015 at 2 MV/cm, 1.10 at 5 MV/cm and 1.45 at 10 MV/cm.

The three-halves law gives 0.769 eV. That is only 4.9 % below the full barrier, yet the difference of 0.0395 eV exceeds $k_BT$, and the predicted rate is 3.1 times too high.

**Can the three-halves regime be reached?** The breakdown field of good SiO$_2$ is roughly 10 MV/cm. This corresponds to $f\approx0.16$, so with these parameters the oxide fails long before the ion's barrier vanishes. The limit $f\to1$ describes the model, not an intact oxide under this load.

Temperature sets a further limit. At 400 K the model barrier equals $k_BT$ at $f=0.89$, and already at $f=0.8$ it is only about $2.5\,k_BT$. An activated rate requires a barrier of several $k_BT$. To see the three-halves law in a rate close to $f=1$, one therefore needs a larger ratio $V_0/k_BT$ than here.

**The model and the real oxide.** A barrier near 1 eV and a jump length near 0.5 nm are rough values for metal ions in SiO$_2$, and they vary with the ion and the oxide. The field of 8 MV/cm is high, close to breakdown, and makes the nonlinear term visible. A real oxide breaks two assumptions in particular:

- *The ion feels the applied field.* Polarization of the surroundings can change the local field. The Lorentz estimate for a site of cubic symmetry multiplies the field by $(\epsilon_r+2)/3=1.97$ for $\epsilon_r=3.9$. This factor must not be applied to the whole tilt. Doing so would give a barrier of 0.638 eV and a Boltzmann factor about 140 times larger, but it would also make the work per period 0.79 eV instead of $qEa=0.40$ eV. The potential of the induced dipoles is periodic, so the local field averaged over one period equals the macroscopic field, and on a symmetric path the linear lowering stays $qEa/2$. The local field changes the higher terms. In a simple cubic lattice of point dipoles with spacing $a$, on the line through the cube centres, the factor is 1.97 at the site and $-0.03$ at the saddle. The barrier then rises to 0.816 eV and the Boltzmann factor falls by about 20 %. A site in a glass has no such symmetry, so this number only indicates the scale.
- *All sites are equivalent.* SiO$_2$ films are normally amorphous. At fixed field and jump length, raising $V_0$ by 0.1 eV multiplies the Boltzmann factor by 0.056. At fixed field and $V_0$, raising $a$ by 0.1 nm multiplies it by 2.9.

The spread in $V_0$ and $a$ outweighs the 27 % error of the linear law, while the local-field effect is comparable to it. The shifts can also add up: with $V_0$ lower by 0.1 eV and $a$ larger by 0.1 nm, the Boltzmann factor grows by about 50. The calculated rate could therefore be wrong by one to two orders of magnitude for spreads of this size. The quadratic term matters for a predicted rate only when $V_0$ and $a$ are known much better than this.

**Other effects.**

- A sheet of $10^{12}$ singly charged ions per cm$^2$ changes the field across itself by 0.46 MV/cm, about 6 % of the applied field. Only an ion at the edge of the sheet can feel this full amount, which would raise its hop rate by about 36 %. At fixed electrode voltage the mean shift for ions in the sheet is at most half of the step, and its sign depends on which electrode is nearer. The rate then changes by between about $-14$ % and $+17$ %, less than the error of the linear law.
- Backward jumps are rarer than forward ones by a factor of $9\times10^{-6}$. At lower fields they matter: the ratio $e^{-Fa/k_BT}$ is still 5.5 % at 2 MV/cm and reaches 37 % at 0.69 MV/cm, where $Fa=k_BT$.
- Using the population of the actual well instead of its parabolic approximation lowers the classical rate by 0.9 %.
- Quantum motion, estimated with oscillator levels in the well and transmission through a parabolic top, raises the rate by 0.4 %. It is small because $\hbar\omega/k_BT=0.21$.

Friction and the relaxation of the lattice around the ion are not included in the rate. Friction makes some ions recross the top, but it is also what ends a hop: the force supplies $Fa=0.4$ eV per period, so an undamped ion would clear every later barrier. With a drag force $-m\gamma\dot x$, an ion released at the top stops in the next well only if $\gamma$ exceeds about a tenth of the zero-field $\omega$, or 1.1 ps$^{-1}$. Counting one site per crossing assumes at least this much damping. The numerical output below lists most of these values to more digits.

## Values computed for the example and the checks

```
V0 = 1.00 eV, a = 0.50 nm, T = 400 K
ion mass = 60 u, charge = +1 e, kT = 0.03447 eV
critical force = 6.2832 eV/nm
critical field = 62.83 MV/cm
Approach to the critical force (barriers in eV):
  f      full      3/2 law   ratio
  0.00   1.000000  0.942809  1.06066
  0.50   0.342427  0.333333  1.02728
  0.80   0.085199  0.084327  1.01034
  0.90   0.029966  0.029814  1.00508
  0.95   0.010567  0.010541  1.00252
  0.98   0.002669  0.002667  1.00100
fitted exponent, cosine = 1.500002
fitted exponent, two harmonics = 1.500004
prefactor/V0 found near f=1 = 0.942810
relative correction / (1-f) = 0.05000
SiO2 example (barriers in eV):
  MV/cm  f        full     linear   linear/full rate
   2.0   0.03183  0.95051  0.95000  1.015
   5.0   0.07958  0.87817  0.87500  1.096
   8.0   0.12732  0.80812  0.80000  1.266
  10.0   0.15915  0.76269  0.75000  1.445
Main case, field = 8.0 MV/cm:
force = 0.800 eV/nm, f = 0.12732
barrier = 0.80812 eV = 0.029698 hartree
linear law error = -8.12 meV
3/2 law barrier = 0.76861 eV
3/2 law rate / full rate = 3.146
attempt frequency = 1.7861 THz
attempt frequency / zero-field = 0.99592
forward hop rate = 117.5 1/s
rate / zero-field one-way rate = 260.5
Neglected effects and limits:
rough breakdown field = 10 MV/cm, f there = 0.1592
relative permittivity = 3.9, Lorentz factor = 1.9667
barrier with Lorentz field = 0.6382 eV
Boltzmann factor gain from it = 138.4
critical applied field with it = 31.95 MV/cm
V0 up by 0.1 eV: Boltzmann factor x 0.0562
a up by 0.1 nm: Boltzmann factor x 2.877
field of 1e+12 ions/cm2 = 0.464 MV/cm
backward / forward rate = 9.12e-06
field where q E a = kT: 0.689 MV/cm
anharmonic change of rate = -0.92 %
hbar omega / kT = 0.2143
quantum change of rate = 0.383 %
barrier = kT at f = 0.8903 (3/2 law: 0.8898)
```
